# Bridge Counting and the Percolation Threshold of Sodium Silicate Networks: a numerical check

```python
"""Result under test: in (Na2O)_x (SiO2)_(1-x) a silicon has on average
n = (4-6x)/(1-x) bridging oxygens; if bridges break at random on a
four-coordinated Bethe lattice, connectivity is lost at x = 4/7.
p: fraction of bridges intact; q: probability that a neighbour slot leads
to no infinite cluster; G: share of Si in the infinite cluster;
S: mean cluster size seen by a silicon; Q_n: silicon with n bridges;
D: energy cost of 2 Q_n -> Q_(n-1) + Q_(n+1); f: free-oxide fraction.
Random graphs, atom balances and lattice simulations test the formulas."""
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import comb

rng = np.random.default_rng(20)
levels = np.arange(5)


def mean_bridges(x):
    return (4 - 6*x)/(1 - x)


def intact_fraction(x):
    return 1 - x/(2*(1 - x))


def composition(p):
    return 2*(1 - p)/(3 - 2*p)


def closed_q(p):
    return (np.sqrt(4/p - 3) - 1)/2


def cluster_labels(edges, n_sites):
    data = np.ones(len(edges))
    graph = coo_matrix((data, (edges[:, 0], edges[:, 1])),
                       shape=(n_sites, n_sites)).tocsr()
    return connected_components(graph, directed=False)[1]


# Atom balance with a free-oxide fraction, solved symbolically
xs, fs, bridge, nonbridge = sp.symbols("x f B N", positive=True)
balance = sp.solve([bridge + nonbridge + fs*xs - (2 - xs),
                    2*bridge + nonbridge - 4*(1 - xs)],
                   [bridge, nonbridge], dict=True)[0]
n_symbolic = 2*balance[bridge]/(1 - xs)
assert sp.simplify(n_symbolic.subs(fs, 0) - mean_bridges(xs)) == 0
assert sp.simplify(balance[nonbridge].subs(fs, 0) - 2*xs) == 0
x_free_symbolic = sp.solve(sp.Eq(n_symbolic/4, sp.Rational(1, 3)), xs)[0]
assert sp.simplify(x_free_symbolic - 4/(7 - 3*fs)) == 0
x_c = float(x_free_symbolic.subs(fs, 0))
assert abs(composition(1/3) - x_c) < 1e-12

# Threshold from direct iteration of the branch recursion


def iterated_q(p):
    q = 0.0
    for _ in range(5000):
        q = 1 - p + p*q**3
    return q


assert iterated_q(1/3 - 0.01) > 1 - 1e-9
assert iterated_q(1/3 + 0.01) < 0.99
for p_test in (0.36, 0.5, 0.75):
    assert abs(iterated_q(p_test) - closed_q(p_test)) < 1e-9

# Random four-coordinated graph: each Na2O removes one bridge
n_si = 300000


def break_network(x):
    stubs = rng.permutation(np.repeat(np.arange(n_si), 4))
    edges = stubs.reshape(-1, 2)
    n_oxide = int(round(n_si*x/(1 - x)))
    edges = edges[n_oxide:]
    degree = np.bincount(edges.ravel(), minlength=n_si)
    sizes = np.bincount(cluster_labels(edges, n_si)).astype(float)
    return degree, sizes


print("Threshold x_c = %.4f (%.2f mol%% Na2O)" % (x_c, 100*x_c))
print("Threshold bridges per Si = %.4f" % mean_bridges(x_c))
print("Threshold intact fraction p_c = %.4f" % intact_fraction(x_c))
mass_na, mass_si, mass_o = 22.990, 28.085, 15.999
oxide_mass = x_c*(2*mass_na + mass_o)
silica_mass = (1 - x_c)*(mass_si + 2*mass_o)
print("Atomic masses Na, Si, O = %.3f, %.3f, %.3f u"
      % (mass_na, mass_si, mass_o))
print("Threshold by weight = %.2f wt%% Na2O"
      % (100*oxide_mass/(oxide_mass + silica_mass)))
print("Silicons in each random graph = %d" % n_si)

for x in (1/3, 0.5, 0.55, 0.60):
    degree, sizes = break_network(x)
    p = intact_fraction(x)
    assert abs(degree.mean() - mean_bridges(x)) < 1e-4
    shares = np.bincount(degree, minlength=5)/n_si
    binomial = comb(4, levels)*p**levels*(1 - p)**(4 - levels)
    assert np.max(np.abs(shares - binomial)) < 0.005
    branching = np.mean(degree*(degree - 1.0))/degree.mean()
    assert abs(branching - 3*p) < 0.01
    largest = sizes.max()/n_si
    print("x = %.4f: bridges per Si = %.4f, p = %.4f, 3p = %.4f"
          % (x, mean_bridges(x), p, 3*p))
    if x < x_c:
        q = closed_q(p)
        infinite_share = 1 - q**4
        # sampling noise grows near threshold; 0.03 is several deviations
        assert abs(largest - infinite_share) < 0.03
        print("  q = %.4f, G formula = %.4f, G graph = %.4f"
              % (q, infinite_share, largest))
    else:
        mean_size = (1 + p)/(1 - 3*p)
        graph_size = np.sum(sizes**2)/n_si
        # rare large clusters give a sampling error near 0.1
        assert abs(graph_size - mean_size) < 0.4
        assert largest < 0.005
        print("  S formula = %.3f, S graph = %.3f, largest share = %.5f"
              % (mean_size, graph_size, largest))
    if abs(x - 1/3) < 1e-9:
        random_shares = binomial

# Chemical ordering of the Q_n species


def ordered_shares(x, log_s):
    def shares_at(log_w):
        exponent = np.log(comb(4, levels)) + levels*log_w
        exponent = exponent + 0.5*levels**2*log_s
        weight = np.exp(exponent - exponent.max())
        return weight/weight.sum()
    target = mean_bridges(x)
    log_w = brentq(lambda a: shares_at(a) @ levels - target, -200, 200,
                   xtol=1e-12)
    return shares_at(log_w)


def ordered_threshold(log_s):
    return brentq(lambda x: ordered_shares(x, log_s)
                  @ (levels*(levels - 2)), 0.3, 0.65)


def ordered_largest(x, log_s):
    counts = np.round(ordered_shares(x, log_s)*n_si).astype(int)
    degree = np.repeat(levels, counts)
    stubs = rng.permutation(np.repeat(np.arange(len(degree)), degree))
    stubs = stubs[:2*(len(stubs)//2)]
    labels = cluster_labels(stubs.reshape(-1, 2), len(degree))
    return np.bincount(labels).max()/len(degree)


cost_ev = 0.15
assert abs(ordered_threshold(0.0) - x_c) < 1e-8
x_strong = ordered_threshold(np.log(1e-6))
assert abs(x_strong - 0.5) < 0.002
print("Ordering cost D = %.2f eV (rough)" % cost_ev)
ordered_results = []
for temperature in (750.0, 1500.0):
    log_s = -cost_ev*e_charge/(k_boltzmann*temperature)
    x_ordered = ordered_threshold(log_s)
    ordered_results.append(x_ordered)
    above = ordered_largest(x_ordered - 0.03, log_s)
    below = ordered_largest(x_ordered + 0.03, log_s)
    assert above > 0.2 and below < 0.02
    print("T = %.0f K: exp(-D/kT) = %.4f, ordered x_c = %.4f, n_c = %.4f"
          % (temperature, np.exp(log_s), x_ordered,
             mean_bridges(x_ordered)))
    print("  largest share at x_c-0.03: %.4f, at x_c+0.03: %.5f"
          % (above, below))
    if temperature == 750.0:
        frozen_shares = ordered_shares(1/3, log_s)
        for n in (1, 2, 3):
            ratio = (frozen_shares[n-1]*frozen_shares[n+1]
                     / frozen_shares[n]**2)
            free_ratio = (random_shares[n-1]*random_shares[n+1]
                          / random_shares[n]**2)
            assert abs(ratio/free_ratio/np.exp(log_s) - 1) < 1e-6
assert 0.5 < ordered_results[0] < ordered_results[1] < x_c
print("Strong-ordering limit (factor 1e-6): x_c = %.4f" % x_strong)
print("x = 1/3, random Q0..Q4 = "
      + ", ".join("%.4f" % s for s in random_shares))
print("x = 1/3, ordered Q0..Q4 at 750 K = "
      + ", ".join("%.4f" % s for s in frozen_shares))

# Rings: spanning threshold for bonds of the diamond lattice


def diamond_threshold(length, samples):
    i, j, k = np.indices((length,)*3).reshape(3, -1)

    def index(a, b, c):
        return (a*length + b % length)*length + c % length
    volume = length**3
    site_a = index(i, j, k)
    inner = i > 0
    bonds = np.vstack([
        np.column_stack([site_a, volume + index(i, j, k)]),
        np.column_stack([site_a, volume + index(i, j - 1, k)]),
        np.column_stack([site_a, volume + index(i, j, k - 1)]),
        np.column_stack([site_a[inner],
                         volume + index(i - 1, j, k)[inner]])])
    first = site_a[i == 0]
    last = volume + site_a[i == length - 1]
    low, high = 2*volume, 2*volume + 1
    contacts = np.vstack([
        np.column_stack([first, np.full(len(first), low)]),
        np.column_stack([last, np.full(len(last), high)])])
    found = []
    for _ in range(samples):
        shuffled = bonds[rng.permutation(len(bonds))]
        lower, upper = 0, len(bonds)
        while upper - lower > len(bonds)/2000:
            middle = (lower + upper)//2
            labels = cluster_labels(np.vstack([shuffled[:middle], contacts]),
                                    2*volume + 2)
            if labels[low] == labels[high]:
                upper = middle
            else:
                lower = middle
        found.append((lower + upper)/(2*len(bonds)))
    return np.mean(found), np.std(found, ddof=1)/np.sqrt(samples)


ring_results = []
for length in (12, 24):
    p_ring, error = diamond_threshold(length, 40)
    assert p_ring - 4*error > 1/3
    ring_results.append(p_ring)
    print("Diamond lattice, %d cells per edge: p_c = %.4f +- %.4f"
          % (length, p_ring, error))
    print("  corresponding x_c = %.4f" % composition(p_ring))
# finite-size shifts of up to about 0.01 are expected at these lengths
assert abs(ring_results[0] - ring_results[1]) < 0.03

free_fraction = 0.05
x_free = float(x_free_symbolic.subs(fs, free_fraction))
print("Free-oxide fraction f = %.2f (rough): x_c = %.4f"
      % (free_fraction, x_free))
print("Shift of x_c: ordering at 750 K %.4f, rings %.4f, free oxide %.4f"
      % (ordered_results[0] - x_c, composition(ring_results[1]) - x_c,
         x_free - x_c))
print("success")
```

Output:

```
Threshold x_c = 0.5714 (57.14 mol% Na2O)
Threshold bridges per Si = 1.3333
Threshold intact fraction p_c = 0.3333
Atomic masses Na, Si, O = 22.990, 28.085, 15.999 u
Threshold by weight = 57.90 wt% Na2O
Silicons in each random graph = 300000
x = 0.3333: bridges per Si = 3.0000, p = 0.7500, 3p = 2.2500
  q = 0.2638, G formula = 0.9952, G graph = 0.9950
x = 0.5000: bridges per Si = 2.0000, p = 0.5000, 3p = 1.5000
  q = 0.6180, G formula = 0.8541, G graph = 0.8552
x = 0.5500: bridges per Si = 1.5556, p = 0.3889, 3p = 1.1667
  q = 0.8496, G formula = 0.4790, G graph = 0.4749
x = 0.6000: bridges per Si = 1.0000, p = 0.2500, 3p = 0.7500
  S formula = 5.000, S graph = 4.907, largest share = 0.00026
Ordering cost D = 0.15 eV (rough)
T = 750 K: exp(-D/kT) = 0.0982, ordered x_c = 0.5203, n_c = 1.8303
  largest share at x_c-0.03: 0.9479, at x_c+0.03: 0.00024
T = 1500 K: exp(-D/kT) = 0.3133, ordered x_c = 0.5334, n_c = 1.7141
  largest share at x_c-0.03: 0.8407, at x_c+0.03: 0.00021
Strong-ordering limit (factor 1e-6): x_c = 0.5001
x = 1/3, random Q0..Q4 = 0.0039, 0.0469, 0.2109, 0.4219, 0.3164
x = 1/3, ordered Q0..Q4 at 750 K = 0.0000, 0.0011, 0.1374, 0.7218, 0.1397
Diamond lattice, 12 cells per edge: p_c = 0.3800 +- 0.0033
  corresponding x_c = 0.5536
Diamond lattice, 24 cells per edge: p_c = 0.3844 +- 0.0017
  corresponding x_c = 0.5518
Free-oxide fraction f = 0.05 (rough): x_c = 0.5839
Shift of x_c: ordering at 750 K -0.0511, rings -0.0196, free oxide 0.0125
success
```
